**Charge-sign symmetry of Coulomb stopping and its breaking by screening and binding**

The program tests that nonrelativistic scattering of a free electron by a point charge $Z$ is even in $Z$, and that exponential screening of length $a$ gives $L_{\rm odd}=(2b_0/a)[\ln(ka)-\frac13\ln2-s(\eta)]$. Here $L$ is the transport cross section divided by $4\pi b_0^2$, $L_{\rm odd}$ is half its difference between positive and negative ions, $k$ is the wave number, $b_0=|Z|e^2/(4\pi\varepsilon_0mv^2)$, $\eta=kb_0$, and $s(\eta)$ is the sum defined in the opening comment. It asserts that Coulomb partial-wave sums for both signs match the Rutherford formula at three angles, and that free-electron trajectories for both signs match the hyperbola result. Numerov phase shifts are asserted to agree with the screened law within 3% for the example, for doubled $a$ and for charge 0.1. For an electron on a spring, the odd energy transfer from trajectories is asserted to match second-order perturbation theory, and the perturbative odd-to-even ratio is asserted to be small near the free limit. A relativistic spinless calculation for unit charge at $\beta=v/c=0.5$, where $\eta\ll1$, is asserted to give an odd term within 1% of $\pi\alpha\beta$, so binding and screening are not the only sources. For a 400 keV proton in the model valence gas the output shows $L_{\rm odd}=0.0502$, which is 1.4% of the even part. The closing lines size neglected effects; replacing screening by oscillators, with impact parameters counted from $1/k$ upward, gives $L_{\rm odd}=0.11$, a value that depends on this lower limit.

## Check in Python

```python
"""Charge-sign symmetry of stopping by free electrons, and its breaking.

Result under test: nonrelativistic Coulomb scattering of an electron by a
point charge Z is even in Z, classically and quantum mechanically.  Screening
(length a) or binding (frequency omega) produces a term odd in Z.
Symbols (atomic units unless stated): v = speed, k = v = wave number,
b0 = |Z|/v^2, eta = |Z|/v, L = transport cross section / (4 pi b0^2).
L_odd = [L(positive ion) - L(negative ion)]/2.
For an exponentially screened charge the derived law is
L_odd = (2 b0/a) [ln(k a) - ln(2)/3 - s(eta)],
s(eta) = sum over n of 1/n - n^3/(n^2+eta^2)^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid
from scipy.special import loggamma, spherical_jn, spherical_yn

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
ALPHA = const.fine_structure
PROTON_MASS = const.m_p / const.m_e


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# ---------- quantum Coulomb scattering from its partial-wave series ----------
def times_one_minus_x(coef):
    """Legendre coefficients of (1-x) times the given Legendre series."""
    l = np.arange(1, len(coef) - 1)
    out = np.empty(len(coef) - 1, dtype=complex)
    out[0] = coef[0] - coef[1] / 3
    out[1:] = (coef[1:-1] - l / (2 * l - 1) * coef[:-2]
               - (l + 1) / (2 * l + 3) * coef[2:])
    return out


def coulomb_cross_section(eta_signed, theta):
    """k^2 dsigma/dOmega by a convergence-accelerated partial-wave sum."""
    l = np.arange(401)
    phase = np.imag(loggamma(l + 1 + 1j * eta_signed))
    coef = (2 * l + 1) * np.exp(2j * phase)
    for _ in range(3):
        coef = times_one_minus_x(coef)
    x = np.cos(theta)
    amplitude = np.polynomial.legendre.legval(x, coef) / (2j * (1 - x) ** 3)
    return abs(amplitude) ** 2


eta_test = 1.3
worst = 0.0
for degrees in (40, 90, 150):
    angle = np.radians(degrees)
    rutherford = eta_test**2 / (4 * np.sin(angle / 2) ** 4)
    for sign in (-1, 1):
        value = coulomb_cross_section(sign * eta_test, angle)
        worst = max(worst, abs(value / rutherford - 1))
assert worst < 1e-6
show("Coulomb series vs Rutherford, worst rel. error", worst)


# ---------- classical electron, free or on a spring, passed by an ion ----------
def energy_transfer(strength, spring, half_time):
    """Energy/(m v^2); lengths in b, times in b/v; strength>0 attracts.
    strength = signed b0/b, spring = omega b/v."""
    def motion(t, y):
        dx, dy = t - y[0], 1 - y[1]
        pull = strength / (dx * dx + dy * dy) ** 1.5
        return [y[2], y[3], pull * dx - spring**2 * y[0],
                pull * dy - spring**2 * y[1]]
    end = solve_ivp(motion, (-half_time, half_time), [0, 0, 0, 0],
                    method="DOP853", rtol=1e-11, atol=1e-14,
                    max_step=1.0).y[:, -1]
    return 0.5 * (end[2]**2 + end[3]**2
                  + spring**2 * (end[0]**2 + end[1]**2))


free_strength = 0.5
free_formula = 2 * free_strength**2 / (1 + free_strength**2)
free_attr = energy_transfer(free_strength, 0.0, 2000)
free_rep = energy_transfer(-free_strength, 0.0, 2000)
# tolerance: the infinite Coulomb tail is cut at |t| = 2000 b/v
assert abs(free_attr / free_formula - 1) < 3e-3
assert abs(free_rep / free_formula - 1) < 3e-3
show("free electron, b0/b", free_strength)
show("  transfer, attraction", free_attr, "m v^2")
show("  transfer, repulsion", free_rep, "m v^2")
show("  transfer, hyperbola formula", free_formula, "m v^2")


def spring_orders(spring, half_time=400, dt=0.02):
    """Coefficients of strength^2 and strength^3 in the energy transfer."""
    t = np.linspace(-half_time, half_time, int(2 * half_time / dt) + 1)
    ion = np.array([t, np.ones_like(t)])
    dist = np.sqrt(t * t + 1)
    force1 = ion / dist**3
    cosine, sine = np.cos(spring * t), np.sin(spring * t)
    c_int = cumulative_trapezoid(force1 * cosine, t, axis=1, initial=0)
    s_int = cumulative_trapezoid(force1 * sine, t, axis=1, initial=0)
    shift = (sine * c_int - cosine * s_int) / spring
    along = np.sum(ion * shift, axis=0)
    force2 = -shift / dist**3 + 3 * ion * along / dist**5
    wave = cosine + 1j * sine
    amp1 = trapezoid(force1 * wave, t, axis=1)
    amp2 = trapezoid(force2 * wave, t, axis=1)
    return (0.5 * np.sum(abs(amp1)**2),
            np.real(np.sum(amp1 * np.conj(amp2))))


# ---------- screened charge: phase shifts by ratio Numerov integration ----------
def screened_numbers(k, charge, a, h):
    """L for a positive and a negative ion with potential exp(-r/a)/r."""
    l = np.arange(int(8 * k * a) + 2)
    ll = l * (l + 1.0)
    sign = np.array([[-1.0], [1.0], [0.0]])   # attraction, repulsion, free
    last = int(16 * a / h)

    def numerov_term(i):
        r = i * h
        return h * h / 12 * (ll / r**2 - k * k
                             + 2 * charge * sign * np.exp(-r / a) / r)

    def inner_ratio(i):                       # regular solution near r = 0
        cusp = sign * charge * h / (l + 1)
        return ((i + 1) / i) ** (l + 1) * (1 + cusp * (i + 1)) / (1 + cusp * i)

    ratio = inner_ratio(1)
    before, here = numerov_term(1), numerov_term(2)
    for i in range(2, last + 1):
        after = numerov_term(i + 1)
        ratio = (2 + 10 * here - (1 - before) / ratio) / (1 - after)
        if 0.6 * i * i < ll[-1]:              # far inside the barrier
            ratio = np.where(0.6 * i * i < ll, inner_ratio(i), ratio)
        before, here = here, after
    r1, r2 = last * h, (last + 1) * h
    j1, j2 = r1 * spherical_jn(l, k * r1), r2 * spherical_jn(l, k * r2)
    y1, y2 = r1 * spherical_yn(l, k * r1), r2 * spherical_yn(l, k * r2)
    delta = np.arctan((ratio * j1 - j2) / (ratio * y1 - y2))
    delta = delta[:2] - delta[2]              # removes the lattice phase
    terms = (l[:-1] + 1) * np.sin(np.diff(delta, axis=1)) ** 2
    return terms.sum(axis=1) * (k / charge) ** 2


def even_odd(pair):
    return (pair[0] + pair[1]) / 2, (pair[0] - pair[1]) / 2


def derived_even_odd(k, charge, a):
    eta, b0 = charge / k, charge / k**2
    n = np.arange(1, 20001.0)
    bloch = np.sum(n / (n * n + eta**2) - 1 / n)
    s_eta = np.sum(1 / n - n**3 / (n * n + eta**2) ** 2)
    return (np.log(2 * k * a) - 0.5 + bloch,
            2 * b0 / a * (np.log(k * a) - np.log(2) / 3 - s_eta))


# ---------- example: 400 keV proton or antiproton, tin-like valence gas ----------
energy_kev, density_nm3 = 400.0, 150.0
v = np.sqrt(2 * energy_kev * 1e3 / HARTREE / PROTON_MASS)
density = density_nm3 * BOHR_NM**3
omega = np.sqrt(4 * np.pi * density)
a = v / omega
b0, eta, beta = 1 / v**2, 1 / v, v * ALPHA
show("ion energy", energy_kev, "keV")
show("valence density (rough, tin)", density_nm3, "nm^-3")
show("speed", v, "atomic units")
show("plasmon energy", omega * HARTREE, "eV")
show("screening length a", a * BOHR_NM, "nm")
show("b0", b0 * BOHR_NM, "nm")
show("eta", eta)
show("k a", v * a)
show("b0/a", b0 / a)

fine = screened_numbers(v, 1.0, a, 0.005)
coarse = screened_numbers(v, 1.0, a, 0.01)
L_even, L_odd = even_odd(fine)
L_even_coarse, L_odd_coarse = even_odd(coarse)
even_law, odd_law = derived_even_odd(v, 1.0, a)
assert abs(L_odd_coarse / L_odd - 1) < 0.01
assert abs(L_even / even_law - 1) < 0.01
# tolerance: the law drops higher orders in 1/(k a) and b0/a
assert abs(L_odd / odd_law - 1) < 0.03
show("L, proton", fine[0])
show("L, antiproton", fine[1])
show("L_even, phase shifts", L_even)
show("L_even, derived law", even_law)
show("L_odd, phase shifts", L_odd)
show("L_odd, derived law", odd_law)
show("L_odd shift on doubling radial step", L_odd_coarse - L_odd)
show("L_odd/L_even", 100 * L_odd / L_even, "%")
stopping_unit = 4 * np.pi * density / v**2 * HARTREE / BOHR_NM
show("valence stopping, proton", stopping_unit * fine[0], "eV/nm")
show("valence stopping, antiproton", stopping_unit * fine[1], "eV/nm")

# weaker screening must lower the odd term; at small eta odd stopping is near Z^3
odd_wide = even_odd(screened_numbers(v, 1.0, 2 * a, 0.01))[1]
odd_weak = even_odd(screened_numbers(v, 0.1, a, 0.01))[1]
assert abs(odd_wide / derived_even_odd(v, 1.0, 2 * a)[1] - 1) < 0.03
assert odd_wide < 0.75 * L_odd
assert abs(odd_weak / derived_even_odd(v, 0.1, a)[1] - 1) < 0.03
show("L_odd with 2a", odd_wide)
show("L_odd with charge 0.1", odd_weak)

# ---------- binding at the same frequency ----------
spring = 0.5
strength = b0 / (spring * a)
bound_attr = energy_transfer(strength, spring, 400)
bound_rep = energy_transfer(-strength, spring, 400)
bound_ratio = (bound_attr - bound_rep) / (bound_attr + bound_rep)
second, third = spring_orders(spring)
assert abs(bound_ratio / (strength * third / second) - 1) < 0.02
assert abs(third / second) > 0.1
show("bound electron, omega b/v", spring)
show("  b0/b", strength)
show("  odd/even transfer, trajectories", 100 * bound_ratio, "%")
show("  odd/even transfer, perturbation",
     100 * strength * third / second, "%")
for value in (0.01, 0.1, 1.0):
    second, third = spring_orders(value, 2000 if value < 0.05 else 400)
    if value == 0.01:
        assert abs(third / second) < 0.15     # free-electron limit
    show(f"  (odd/even)/(b0/b) at omega b/v={value}", third / second)

# ---------- relativity as another source of an odd term ----------
def relativistic_spinless_number(sign, speed, l_max=5000):
    """L from exact Klein-Gordon Coulomb phases; sign=-1 attracts."""
    l = np.arange(l_max + 1)
    shifted = np.sqrt((l + 0.5) ** 2 - ALPHA**2) - 0.5
    strength_q = ALPHA / speed
    delta = (np.imag(loggamma(shifted + 1 + 1j * sign * strength_q))
             + np.pi / 2 * (l - shifted))
    return np.sum((l[:-1] + 1) * np.sin(np.diff(delta)) ** 2) / strength_q**2


test_speed = 0.5
odd_rel = (relativistic_spinless_number(-1, test_speed)
           - relativistic_spinless_number(1, test_speed)) / 2
assert abs(odd_rel / (np.pi * ALPHA * test_speed) - 1) < 0.01
show("relativistic spinless L_odd at beta=0.5", odd_rel)
show("  pi alpha beta at beta=0.5", np.pi * ALPHA * test_speed)

# ---------- sizes of neglected effects for the example ----------
log_spring = np.linspace(np.log(1 / (v * a)), np.log(6.0), 41)
odd_density = [spring_orders(np.exp(x))[1] / (2 * np.exp(x))
               for x in log_spring]
odd_oscillator = b0 / a * trapezoid(odd_density, log_spring)
shell_ev, shell_electrons, valence_electrons = 30.0, 10, 4
L_shell = np.log(2 * v * v / (shell_ev / HARTREE)) - 0.5
fermi_speed = (3 * np.pi**2 * density) ** (1 / 3)
show("neglected: L_odd if oscillator replaces screening", odd_oscillator)
show("neglected: 4d/valence stopping (30 eV, rough)",
     shell_electrons / valence_electrons * L_shell / L_even)
show("neglected: (Fermi speed/v)^2", (fermi_speed / v) ** 2)
show("neglected: relativistic L_odd, pi alpha beta", np.pi * ALPHA * beta)
show("neglected: electron/proton mass", 1 / PROTON_MASS)
print("PASS")
```

Printed output:

```
Coulomb series vs Rutherford, worst rel. error: 1.8642e-11
free electron, b0/b: 0.5
  transfer, attraction: 0.40016 m v^2
  transfer, repulsion: 0.39984 m v^2
  transfer, hyperbola formula: 0.4 m v^2
ion energy: 400 keV
valence density (rough, tin): 150 nm^-3
speed: 4.0014 atomic units
plasmon energy: 14.381 eV
screening length a: 0.40065 nm
b0: 0.003305 nm
eta: 0.24991
k a: 30.296
b0/a: 0.0082491
L, proton: 3.5851
L, antiproton: 3.4846
L_even, phase shifts: 3.5349
L_even, derived law: 3.5329
L_odd, phase shifts: 0.050236
L_odd, derived law: 0.050171
L_odd shift on doubling radial step: -1.0423e-05
L_odd/L_even: 1.4212 %
valence stopping, proton: 32.161 eV/nm
valence stopping, antiproton: 31.259 eV/nm
L_odd with 2a: 0.0308
L_odd with charge 0.1: 0.0052415
bound electron, omega b/v: 0.5
  b0/b: 0.016498
  odd/even transfer, trajectories: 2.5742 %
  odd/even transfer, perturbation: 2.5746 %
  (odd/even)/(b0/b) at omega b/v=0.01: 0.047065
  (odd/even)/(b0/b) at omega b/v=0.1: 0.46616
  (odd/even)/(b0/b) at omega b/v=1.0: 1.6648
relativistic spinless L_odd at beta=0.5: 0.011461
  pi alpha beta at beta=0.5: 0.011463
neglected: L_odd if oscillator replaces screening: 0.11222
neglected: 4d/valence stopping (30 eV, rough): 2.029
neglected: (Fermi speed/v)^2: 0.047255
neglected: relativistic L_odd, pi alpha beta: 0.00066942
neglected: electron/proton mass: 0.00054462
PASS
```
